Critical thickness and charge transfer in a diluted polar film: two derivations

What I want to establish

A film (LaAlO₃)ₓ(SrTiO₃)₁₋ₓ lies on TiO₂-terminated SrTiO₃, stacked along (001). With e > 0 the elementary charge, a the in-plane lattice constant, ε the relative permittivity of the film and t its thickness, I want to show the following.

σ = xσ₀, σ₀ = e/(2a²)
E₀ = σ/(εε₀) (mean field before any transfer)
t_c = εε₀Δ/(eσ)
n = 0 for t ≤ t_c, and n = (σ/e)(1 − t_c/t) for t > t_c
E = Δ/(et) for t > t_c (mean field left after transfer)

Here n is the number of electrons per area that have moved from the film surface to the buried interface. Δ > 0 is the energy from the valence edge at the surface up to the conduction edge at the interface, taken with no electrostatic potential difference between the two places. I write κ = εε₀.

Conventions and the charge of the planes

The z axis points from the interface, z = 0, to the surface, z = t. A positive field points along +z. The energy of an electron in a potential φ is −eφ.

I count formal ionic charges: La 3+, Sr 2+, Al 3+, Ti 4+, O 2−. A LaO plane carries +e per cell and a SrO plane carries 0, so the mixed plane LaₓSr₁₋ₓO carries +xe on average. An AlO₂ plane carries −e and a TiO₂ plane carries 0, so AlₓTi₁₋ₓO₂ carries −xe on average. I replace each mixed plane by a uniform sheet with this mean charge. The sheets then have densities +q and −q, with

q = xe/a² = 2σ.

The film has N cells of height b, so t = Nb. In cell j = 0, 1, …, N−1 the positive sheet sits at (j + 1/4)b and the negative one at (j + 3/4)b. The first charged sheet above the interface is therefore positive. The transferred electrons form a sheet −en at z = 0, and the holes they leave form a sheet +en at z = t. The film with its carriers is neutral.

Derivation A: Gauss's law and the alignment of two band edges

Step A1, the field without transfer. I take zero field in the substrate. By Gauss's law the displacement D rises by the charge density of each sheet I cross. Within one cell it is 0 below the positive sheet, q between the two sheets, and 0 again above the negative one. The region with D = q fills half of the cell. The mean displacement is q/2 = σ, and the mean field is

E₀ = σ/κ = xe/(2a²κ).

After the last cell D is back at 0, so the field vanishes outside the surface too.

Step A2, the shift of the edges. The field points toward the surface, so the potential at the surface is lower than at the interface by E₀t. Electron levels at the surface are therefore raised by eE₀t relative to those at the interface. The energy needed to take an electron from the surface valence edge to the interface conduction edge is

g = Δ − eE₀t = Δ − eσt/κ.

Step A3, the threshold. At zero temperature no electron moves while g > 0. The edges meet at g = 0, which gives

t_c = κΔ/(eσ).

Step A4, the field with transfer. The sheet −en at z = 0 lowers D by en everywhere between interface and surface, and the sheet +en at z = t restores D = 0 outside. The mean field becomes

E(n) = (σ − en)/κ,

and the energy for moving one more electron becomes

g(n) = Δ − e(σ − en)t/κ.

Step A5, where the transfer stops. g(n) grows with n. If g(n) < 0, further electrons lower their energy by moving to the interface. If g(n) > 0 and n > 0, electrons lower their energy by returning to the surface. Equilibrium therefore means either n = 0 with g(0) ≥ 0, or n > 0 with g(n) = 0. The first case is t ≤ t_c. In the second case

σ − en = κΔ/(et),
n = σ/e − κΔ/(e²t) = (σ/e)(1 − t_c/t),

which is positive for t > t_c. Putting σ − en into E(n) gives E = Δ/(et). This completes the first derivation.

Derivation B: Coulomb energy of the sheets and its minimum

Here I use neither a field profile nor the alignment of edges. I write the total energy per area as a function of n and look for its minimum over n ≥ 0.

Step B1, the pair energy. A sheet of density s at z′ in a medium of permittivity κ has the potential −s|z − z′|/(2κ), up to a constant. For a neutral set of sheets such constants drop out, and the electrostatic energy per area is

U = −(1/(4κ)) Σᵢ Σⱼ sᵢsⱼ|zᵢ − zⱼ|.

The contributions of a neutral set cancel outside the stack. The same solution therefore holds when substrate and vacuum have permittivities other than κ, and neither of these enters the result.

Step B2, carriers with carriers. Each pair occurs twice in the double sum. The electron sheet and the hole sheet contribute

−(1/(2κ))(−en)(en)t = e²n²t/(2κ).

Step B3, carriers with ionic sheets. Let k run over the ionic sheets. Their contribution is

−(1/(2κ)) Σₖ sₖ[(−en)zₖ + en(t − zₖ)] = −(en/(2κ))[t Σₖ sₖ − 2 Σₖ sₖzₖ].

The first sum is zero because the ionic film is neutral. Each cell adds q(j + 1/4)b − q(j + 3/4)b = −qb/2 to the second sum, so

Σₖ sₖzₖ = −qNb/2 = −σt.

The cross term is therefore −enσt/κ. The energy of the ionic sheets among themselves does not depend on n.

As a check I wrote out all six sheets for N = 2. The double sum gives U = (b/κ)[q²/2 − qen + (en)²]. With t = 2b and σ = q/2, its last two terms are those of steps B3 and B2.

Step B4, the total energy. With the potential difference already counted in U, each transferred electron costs the further energy Δ. Hence

G(n) − G(0) = nΔ − enσt/κ + e²n²t/(2κ).

Step B5, the minimum. I define n* = σ/e − κΔ/(e²t) and complete the square:

G(n) − G(0) = (e²t/(2κ))[(n − n*)² − n*²].

If n* ≤ 0, the right side grows with n for all n ≥ 0, and the minimum lies at n = 0. If n* > 0, the minimum lies at n = n*. The change between the two cases is at n* = 0, that is at t = κΔ/(eσ) = t_c, and

n* = (σ/e)(1 − t_c/t).

Step B6, the field left over. Moving one more electron from surface to interface changes the electrostatic energy by dU/dn = −eEt, where E is the mean field. At an interior minimum dU/dn = −Δ, so E = Δ/(et). This completes the second derivation.

The energy form also gives the energy gained by the transfer, (e²t/(2κ))n*². It goes to zero as t approaches t_c from above, as does n*, so the transfer sets in continuously.

What dilution does

Written out in x, the density beyond threshold is

n = x/(2a²) − κΔ/(e²t).

I now let ε and Δ be the same for all x. Three consequences follow.

First, t_c is proportional to 1/x. Second, at fixed t beyond threshold, n rises linearly with x with slope 1/(2a²), because the subtracted term does not contain x. The field Δ/(et) does not contain x either: a film richer in LaAlO₃ has more ionic charge to compensate, and the extra carriers compensate all of the addition. Third, at fixed thickness the transfer starts at the composition

x_c = 2a²κΔ/(e²t),

provided this is below 1.

Numbers for a model film

I take the film to be coherent with its substrate, so a is the lattice constant of SrTiO₃, 3.905 Å (room temperature, compiled value listed by Yubo Zhang 2017). The other parameters are assumed and describe a model film: cell height b = 3.8 Å, relative permittivity ε = 25 and Δ = 3.3 eV. The undiluted charge density is σ₀ = 0.525 C/m², or 3.28 × 10¹⁴ electrons per cm².

My example has N = 12 cells, so t = 4.56 nm. Its threshold composition is x_c = 0.305. Since n > 0 needs t > t_c, the smallest cell number with transfer is the first integer above t_c/b. For four compositions I get:

x = 0.25: t_c = 5.56 nm; transfer from 15 cells; in the example n = 0 and E = 0.593 V/nm.
x = 0.5: t_c = 2.78 nm; transfer from 8 cells; in the example n = 6.40 × 10¹³ cm⁻² and E = 0.724 V/nm.
x = 0.75: t_c = 1.85 nm; transfer from 5 cells; in the example n = 1.46 × 10¹⁴ cm⁻² and E = 0.724 V/nm.
x = 1: t_c = 1.39 nm; transfer from 4 cells; in the example n = 2.28 × 10¹⁴ cm⁻² and E = 0.724 V/nm.

The first film is below its threshold and keeps its full field xσ₀/κ. At x = 0.5 the field without transfer would be 1.19 V/nm; the transfer lowers it to 0.724 V/nm and gains 0.103 eV per surface cell of area a².

What each route assumes

Both routes share these premises:
– formal ionic charges, averaged over each mixed plane, with neighbouring planes b/2 apart;
– a linear dielectric with one permittivity κ throughout the film;
– no external field, and no compensating charge other than the transferred electrons and holes;
– carriers in thin sheets at z = 0 and z = t;
– zero temperature, with a held at its compiled value;
– a fixed Δ, so that filling the band edges costs no kinetic energy and the carriers have no interaction beyond the mean electrostatic one.

Route A further assumes that the band edges follow the local mean potential rigidly. It also assumes that electrons can pass in both directions between surface and interface until moving one more costs nothing. It compares single-electron levels and needs no expression for the total energy.

Route B further assumes that the energy of the film is the sum of the Coulomb energy of the sheets and nΔ, and that the film reaches the minimum of this sum over n ≥ 0. It needs no rule for when levels cross: the threshold appears as the thickness at which the minimum leaves n = 0.

The 1/x law for t_c, the linear rise of n with x and the common residual field rest on one more premise, that ε and Δ do not change with composition. If they do, the formulas for t_c, n and E still hold at each x with the values of ε and Δ at that x.